# Sine-transform Poisson solvers: stencil eigenvalues or k² on a grid: a numerical check

```python
# RESULT UNDER TEST: the type-I sine transform solves the Dirichlet Poisson problem
# -Laplacian(phi) = rho/eps0. Division by the stencil eigenvalues
# (4/h^2) sin^2(k h/2), summed over axes, inverts the second-order stencil exactly;
# division by k^2 is far more accurate for smooth charges away from the walls, but
# it does not invert the stencil used in a finite-difference Hamiltonian.
# h: spacing, L: box edge, cells = L/h, sigma: Gaussian density width.
# Lengths in nm, potentials in V, energies in eV.
# COUL = e/eps0 in V nm (also e^2/eps0 in eV nm); KIN = hbar^2/(2m) in eV nm^2.
from functools import reduce
import numpy as np
from scipy import constants as const
from scipy.fft import dstn, idstn
from scipy.sparse.linalg import LinearOperator, eigsh

COUL = const.e / const.epsilon_0 * 1e9
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
rng = np.random.default_rng(4)


def axis_eigenvalues(points, h, kind):
    k = np.pi * np.arange(1, points + 1) / ((points + 1) * h)
    return k**2 if kind == "k2" else (2 / h * np.sin(k * h / 2))**2


def solve(source, h, kind):
    """Solve -Laplacian(u) = source with u = 0 on the walls."""
    eig = reduce(np.add.outer, [axis_eigenvalues(p, h, kind) for p in source.shape])
    return idstn(dstn(source, type=1) / eig, type=1)


def stencil(full, h):
    """Minus the finite-difference Laplacian; 'full' includes wall points."""
    inner = [slice(1, -1)] * full.ndim
    out = 2 * full.ndim * full[tuple(inner)]
    for axis in range(full.ndim):
        for shifted in (slice(0, -2), slice(2, None)):
            s = list(inner)
            s[axis] = shifted
            out = out - full[tuple(s)]
    return out / h**2


def gaussian(x, center, variance):
    return np.exp(-(x - center)**2 / (2 * variance)) / np.sqrt(2 * np.pi * variance)


def outer3(a, b, c):
    return a[:, None, None] * b[None, :, None] * c[None, None, :]


print(f"e/eps0 = {COUL:.5f} V nm; hbar^2/(2m) = {KIN:.6f} eV nm^2")

# The transform solver against the explicitly applied stencil
f = rng.normal(size=(7, 9, 11))
assert np.allclose(stencil(np.pad(solve(f, 0.2, "stencil"), 1), 0.2), f, atol=1e-10)

# Highest one-dimensional mode: ratio of stencil action to k^2
cells = 400
mode = np.sin(np.pi * (cells - 1) * np.arange(cells + 1) / cells)
ratio = (mode[1:-1] @ stencil(mode, 1 / cells)) / (mode[1:-1] @ mode[1:-1])
ratio /= (np.pi * (cells - 1))**2
assert abs(ratio - 4 / np.pi**2) < 0.005
print(f"highest mode, 400 cells: stencil/k^2 = {ratio:.4f}; limit {4/np.pi**2:.4f}")

# One dimension, L = 1: sources that do not vanish at the walls
cells = 64
h = 1 / cells
x = h * np.arange(1, cells)
mid = cells // 2 - 1
cases = {"f=1": (np.ones_like(x), x * (1 - x) / 2, 1.0, 1.0),
         "f=exp(x)": (np.exp(x), 1 + (np.e - 1) * x - np.exp(x), 1.0, np.e)}
print("1D, L=1, 64 cells, error at the midpoint divided by h^2/12:")
for name, (f, exact, left, right) in cases.items():
    err = [(solve(f, h, kind) - exact)[mid] * 12 / h**2 for kind in ("stencil", "k2")]
    line = (left + right) / 2
    assert abs(err[0] - (f[mid] - line)) < 0.01
    assert abs(err[1] + line) < 0.02 * line
    print(f"  {name}: stencil {err[0]:.4f} (predicted {f[mid]-line:.4f}),"
          f" k^2 {err[1]:.4f} (predicted {-line:.4f})")

# Nonzero wall values moved into the source: 1 V at x=0, 0 V at x=1, no charge
wall_error = []
for cells in (32, 128):
    h = 1 / cells
    x = h * np.arange(1, cells)
    f = np.zeros(cells - 1)
    f[0] = 1 / h**2
    assert np.allclose(solve(f, h, "stencil"), 1 - x, atol=1e-10)
    wall_error.append((solve(f, h, "k2") - (1 - x))[0])
    print(f"1 V wall, {cells} cells: k^2 error at first point {wall_error[-1]:.4f} V")
assert abs(wall_error[0] / wall_error[1] - 1) < 0.02 and abs(wall_error[1]) > 0.05
# Three-dimensional wall values, for a quadratic that the stencil treats exactly
g = np.linspace(0, 1, 11)
X, Y, Z = np.meshgrid(g, g, g, indexing="ij")
exact = 2 * X**2 - Y**2 + 3 * Y * Z - X + 0.5
walls = exact.copy()
walls[1:-1, 1:-1, 1:-1] = 0
u = solve(-2.0 - stencil(walls, 0.1), 0.1, "stencil")
assert np.allclose(u, exact[1:-1, 1:-1, 1:-1], atol=1e-11)

# Gaussian charge in a grounded cube; reference = heat-kernel integral with images
L, sigma = 1.6, 0.1
center = (0.7, 0.8, 0.8)
nodes, weights = np.polynomial.legendre.leggauss(140)
umax = np.log(1 + 3 * L**2 / sigma**2)
variance = sigma**2 * np.exp((nodes + 1) * umax / 2)
heat_weight = weights * umax / 2 * variance / 2


def image_sum(x, c):
    total = np.zeros((len(variance), len(x)))
    for image in range(-13, 14):
        total += gaussian(x[None, :], c + 2 * image * L, variance[:, None])
        total -= gaussian(x[None, :], -c + 2 * image * L, variance[:, None])
    return total


print(f"Gaussian charge e: L = {L} nm, sigma = {sigma} nm, centre {center} nm")
center_errors = []
for cells in (16, 32, 64):
    h = L / cells
    x = h * np.arange(1, cells)
    a, b, c = [image_sum(x, q) for q in center]
    ab = (heat_weight[:, None, None] * a[:, :, None] * b[:, None, :])
    ref = COUL * (ab.reshape(len(variance), -1).T @ c).reshape((cells - 1,) * 3)
    density = outer3(*[gaussian(x, q, sigma**2) for q in center])
    source = COUL * density
    phi = {kind: solve(source, h, kind) for kind in ("stencil", "k2")}
    max_err = {kind: np.max(abs(phi[kind] - ref)) for kind in phi}
    at = tuple(int(round(q / h)) - 1 for q in center)
    center_errors.append((phi["stencil"] - ref)[at])
    predicted = h**2 * source[at] / 20
    assert max_err["k2"] < max_err["stencil"]
    print(f"  h={h:.3f} nm: max error stencil {max_err['stencil']:.5f} V,"
          f" k^2 {max_err['k2']:.1e} V")
    print(f"    centre: reference {ref[at]:.5f} V, stencil error"
          f" {center_errors[-1]:.5f} V, predicted {predicted:.5f} V")
    if cells == 32:
        assert max_err["k2"] < 1e-5
        for kind in phi:
            residual = stencil(np.pad(phi[kind], 1), h) - source
            rel = np.linalg.norm(residual) / np.linalg.norm(source)
            charge_energy = np.sum(density * phi[kind]) * h**3 / 2
            full = np.pad(phi[kind], 1)
            field_energy = sum(np.sum(np.diff(full, axis=i)**2)
                               for i in range(3)) * h / (2 * COUL)
            gap = field_energy - charge_energy
            if kind == "stencil":
                assert rel < 1e-11 and abs(gap) < 1e-10
            else:
                assert rel > 1e-3 and abs(gap) > 1e-3
            print(f"    {kind}: relative stencil residual {rel:.1e}")
            print(f"      charge energy {charge_energy:.5f} eV,"
                  f" bond-field energy {field_energy:.5f} eV")
assert max_err["k2"] < 1e-8
assert abs(center_errors[-1] / predicted - 1) < 0.03
assert 3.8 < center_errors[1] / center_errors[2] < 4.3

# Either solver gives a variational repulsion energy: derivative = 2 COUL G n
n0, change = rng.random((2, 8, 8, 8))
for kind in ("stencil", "k2"):
    def repulsion(n):
        return COUL * np.sum(n * solve(n, 0.1, kind)) * 0.1**3
    slope = (repulsion(n0 + change) - repulsion(n0 - change)) / 2
    expected = 2 * COUL * np.sum(change * solve(n0, 0.1, kind)) * 0.1**3
    assert np.isclose(slope, expected, rtol=1e-10)

# Fixed Gaussian orbital, two electrons: stencil errors in kinetic energy and repulsion
crossover = 30 * np.pi**1.5 * KIN / COUL
print(f"crossover width sigma = {crossover:.4f} nm; fixed Gaussians with h = sigma/2:")
for width in (0.3, 0.4):
    h = width / 2
    x = h * np.arange(1, 48)
    n1 = gaussian(x, 24 * h, width**2)
    n = outer3(n1, n1, n1)
    psi = np.sqrt(n)
    dT = 2 * KIN * (np.sum(psi * stencil(np.pad(psi, 1), h)) * h**3 - 3 / (4 * width**2))
    dJ = COUL * np.sum(n * (solve(n, h, "stencil") - solve(n, h, "k2"))) * h**3
    dT_law = -3 * KIN * h**2 / (32 * width**4)
    dJ_law = COUL * h**2 / (160 * np.pi**1.5 * width**3)
    assert abs(dT / dT_law - 1) < 0.03 and abs(dJ / dJ_law - 1) < 0.03
    assert (abs(dT + dJ) < abs(dT)) == (width < crossover)
    print(f"  sigma={width} nm: dT {dT:.5f} (law {dT_law:.5f}),"
          f" dJ {dJ:.5f} (law {dJ_law:.5f}) eV")

# Self-consistent pair of electrons in a harmonic trap inside a grounded cube
TRAP, BOX = 10.0, 0.8


def kinetic_matrix(points, h, kind):
    if kind == "stencil":
        return KIN / h**2 * (2 * np.eye(points) - np.eye(points, k=1) - np.eye(points, k=-1))
    m = np.arange(1, points + 1)
    sines = np.sqrt(2 / (points + 1)) * np.sin(np.pi * np.outer(m, m) / (points + 1))
    return KIN * (sines * axis_eigenvalues(points, h, kind)) @ sines


def kinetic(T1, v):
    p = len(T1)
    return (T1 @ v.reshape(p, -1)).reshape(v.shape) + T1 @ v + v @ T1


def trapped_pair(cells, kinetic_kind, poisson_kind):
    h, p = BOX / cells, cells - 1
    x2 = (h * np.arange(1, cells) - BOX / 2)**2
    trap = TRAP**2 / (4 * KIN) * reduce(np.add.outer, [x2, x2, x2])
    T1 = kinetic_matrix(p, h, kinetic_kind)
    psi = np.exp(-trap / TRAP)
    psi /= np.sqrt(np.sum(psi**2) * h**3)
    mean_field = COUL * solve(psi**2, h, poisson_kind)
    old = np.inf
    for _ in range(50):
        def matvec(v):
            v = v.reshape(p, p, p)
            return (kinetic(T1, v) + (trap + mean_field) * v).ravel()
        H = LinearOperator((p**3, p**3), matvec=matvec, dtype=float)
        _, vec = eigsh(H, k=1, which="SA", v0=psi.ravel(), tol=1e-7)
        psi = vec[:, 0].reshape(p, p, p) / h**1.5
        new_field = COUL * solve(psi**2, h, poisson_kind)
        one_body = np.sum(psi * (kinetic(T1, psi) + trap * psi)) * h**3
        energy = 2 * one_body + np.sum(psi**2 * new_field) * h**3
        if abs(energy - old) < 1e-7:
            return energy, psi
        old = energy
        mean_field = 0.5 * (mean_field + new_field)
    raise AssertionError("self-consistency not reached")


print(f"two electrons, trap quantum {TRAP} eV, grounded cube {BOX} nm")
same_errors, mixed_errors, references = [], [], []
for cells in (16, 24):
    h = BOX / cells
    reference, psi = trapped_pair(cells, "k2", "k2")
    same, _ = trapped_pair(cells, "stencil", "stencil")
    mixed, _ = trapped_pair(cells, "stencil", "k2")
    references.append(reference)
    same_errors.append(same - reference)
    mixed_errors.append(mixed - reference)
    T_change = kinetic_matrix(cells - 1, h, "stencil") - kinetic_matrix(cells - 1, h, "k2")
    dT = 2 * np.sum(psi * kinetic(T_change, psi)) * h**3
    n = psi**2
    dJ = COUL * np.sum(n * (solve(n, h, "stencil") - solve(n, h, "k2"))) * h**3
    assert dT < 0 < dJ and mixed < same
    assert abs(same_errors[-1]) < abs(mixed_errors[-1])
    print(f"  h={h:.4f} nm: E(k^2/k^2) {reference:.5f} eV")
    print(f"    E(stencil/stencil) {same:.5f} eV, E(stencil/k^2) {mixed:.5f} eV")
    print(f"    errors {same_errors[-1]:.5f} and {mixed_errors[-1]:.5f} eV")
    print(f"    first order: dT {dT:.5f}, dJ {dJ:.5f}, sum {dT+dJ:.5f} eV")
assert abs(references[0] - references[1]) < 2e-3
assert abs((dT + dJ) / same_errors[-1] - 1) < 0.10
assert abs(dT / mixed_errors[-1] - 1) < 0.10
for errors in (same_errors, mixed_errors):
    assert abs(errors[0] / errors[1] / 1.5**2 - 1) < 0.15
print(f"  error ratios for h ratio 1.5: same {same_errors[0]/same_errors[1]:.3f},"
      f" mixed {mixed_errors[0]/mixed_errors[1]:.3f}")
print("checks complete")
```

Output:

```
e/eps0 = 18.09513 V nm; hbar^2/(2m) = 0.038100 eV nm^2
highest mode, 400 cells: stencil/k^2 = 0.4073; limit 0.4053
1D, L=1, 64 cells, error at the midpoint divided by h^2/12:
  f=1: stencil 0.0000 (predicted 0.0000), k^2 -1.0000 (predicted -1.0000)
  f=exp(x): stencil -0.2104 (predicted -0.2104), k^2 -1.8591 (predicted -1.8591)
1 V wall, 32 cells: k^2 error at first point -0.0972 V
1 V wall, 128 cells: k^2 error at first point -0.0972 V
Gaussian charge e: L = 1.6 nm, sigma = 0.1 nm, centre (0.7, 0.8, 0.8) nm
  h=0.100 nm: max error stencil 0.62910 V, k^2 1.7e-03 V
    centre: reference 9.89714 V, stencil error 0.62910 V, predicted 0.57446 V
  h=0.050 nm: max error stencil 0.14569 V, k^2 3.0e-11 V
    centre: reference 9.89714 V, stencil error 0.14569 V, predicted 0.14362 V
    stencil: relative stencil residual 1.2e-14
      charge energy 3.29105 eV, bond-field energy 3.29105 eV
    k2: relative stencil residual 2.5e-02
      charge energy 3.26601 eV, bond-field energy 3.24147 eV
  h=0.025 nm: max error stencil 0.03578 V, k^2 2.2e-12 V
    centre: reference 9.89714 V, stencil error 0.03578 V, predicted 0.03590 V
crossover width sigma = 0.3517 nm; fixed Gaussians with h = sigma/2:
  sigma=0.3 nm: dT -0.00982 (law -0.00992), dJ 0.01700 (law 0.01693) eV
  sigma=0.4 nm: dT -0.00552 (law -0.00558), dJ 0.01275 (law 0.01269) eV
two electrons, trap quantum 10.0 eV, grounded cube 0.8 nm
  h=0.0500 nm: E(k^2/k^2) 39.32549 eV
    E(stencil/stencil) 39.07141 eV, E(stencil/k^2) 38.91666 eV
    errors -0.25408 and -0.40883 eV
    first order: dT -0.39779, dJ 0.14961, sum -0.24818 eV
  h=0.0333 nm: E(k^2/k^2) 39.32549 eV
    E(stencil/stencil) 39.21096 eV, E(stencil/k^2) 39.14440 eV
    errors -0.11453 and -0.18109 eV
    first order: dT -0.17889, dJ 0.06557, sum -0.11332 eV
  error ratios for h ratio 1.5: same 2.219, mixed 2.258
checks complete
```
